\section*{Specific surface area of a lognormal powder from its mean diameter}

\section*{Question}

I am working out how much precursor is needed to coat a powder by atomic layer deposition, and for that I need its surface area per gram. The grains are spheres, and their diameters $d$ follow a lognormal distribution of log-width $s$. The exercise says that if I put the number-mean diameter $\langle d\rangle$ into the usual formula $6/(\rho d)$, I overestimate the specific surface area by $\exp(2s^2)$.

I get something else. One sphere has specific area $6/(\rho d)$, so I averaged this over the grains and took $(6/\rho)\langle 1/d\rangle$ as the true value. For a lognormal distribution with median $m$ I find $\langle 1/d\rangle=m^{-1}e^{s^2/2}$ and $\langle d\rangle=m\,e^{s^2/2}$. The shortcut divided by my ``true'' value is then $e^{-s^2}$, which is an underestimate. Both the exponent and its sign disagree with the exercise. What is wrong, and does the difference matter for a real coating run?

\section*{Answer}

Your two averages are correct, but $(6/\rho)\langle 1/d\rangle$ is not the specific area of the powder. It gives each grain one vote, whereas a gram of powder contains grains in proportion to their mass. The cure is to add up areas and masses separately and divide at the end.

\subsection*{The area of a gram of powder}

Take $N$ dense, smooth, separate spheres, all of density $\rho$, with $N$ large. Angle brackets denote averages by number, one vote per grain. A sphere has area $\pi d^2$ and mass $\rho\pi d^3/6$, so the true specific area is
\begin{equation}
S=\frac{N\pi\langle d^2\rangle}{N\rho\pi\langle d^3\rangle/6}
=\frac{6}{\rho}\,\frac{\langle d^2\rangle}{\langle d^3\rangle}
=\frac{6}{\rho\,d_{32}},
\qquad
d_{32}\equiv\frac{\langle d^3\rangle}{\langle d^2\rangle}.
\end{equation}
The length $d_{32}$ is the surface-weighted mean diameter: the size of the equal spheres that would have the same area per gram.

Your idea of averaging $6/(\rho d)$ also works if each grain is weighted by its mass, that is, by $d^3$:
\begin{equation}
\frac{\langle d^3\,(6/\rho d)\rangle}{\langle d^3\rangle}
=\frac{6}{\rho}\frac{\langle d^2\rangle}{\langle d^3\rangle}=S .
\end{equation}
With number weights, the small grains, which have a large area per gram but few grams, count for too much.

The shortcut is $S_{\rm est}=6/(\rho\langle d\rangle)$. For any size distribution with a finite third moment,
\begin{equation}
F\equiv\frac{S_{\rm est}}{S}=\frac{d_{32}}{\langle d\rangle}
=\frac{\langle d^3\rangle}{\langle d\rangle\langle d^2\rangle}.
\label{eq:F}
\end{equation}
The density has cancelled.

\subsection*{Why it is an overestimate}

The sign can be settled before a distribution is chosen. Let $d$ and $d'$ be the diameters of two grains drawn independently. Since
\begin{equation}
(d-d')^2(d+d')=(d-d')(d^2-d'^2)=d^3+d'^3-d\,d'^2-d'd^2,
\end{equation}
averaging over both draws gives
\begin{equation}
\tfrac12\big\langle(d-d')^2(d+d')\big\rangle
=\langle d^3\rangle-\langle d\rangle\langle d^2\rangle .
\end{equation}
The left side cannot be negative, because diameters are positive. Hence $F\ge1$, with equality when all grains have one size. The amount by which $F$ exceeds 1 depends on the distribution.

\subsection*{The lognormal averages}

Lognormal by number means that $\ln d$ is normally distributed, with mean $\ln m$ and standard deviation $s$. The logarithm is natural; a width $s_{10}$ quoted for $\log_{10}d$ must first be converted by $s=s_{10}\ln10$. Write $d=m\,e^{sz}$, where $z$ is a standard normal variable. Then
\begin{equation}
\langle d^k\rangle=\frac{m^k}{\sqrt{2\pi}}\int_{-\infty}^{\infty}
e^{ksz-z^2/2}\,dz .
\end{equation}
Completing the square in the exponent,
\begin{equation}
ksz-\frac{z^2}{2}=-\frac{(z-ks)^2}{2}+\frac{k^2s^2}{2},
\label{eq:square}
\end{equation}
leaves a shifted Gaussian, whose integral is $\sqrt{2\pi}$. Therefore
\begin{equation}
\langle d^k\rangle=m^k e^{k^2s^2/2}.
\label{eq:moments}
\end{equation}
With $k=-1$ this is your $\langle1/d\rangle$. The averages needed here are
\begin{align}
\langle d\rangle&=m\,e^{s^2/2},\\
d_{32}&=\frac{m^3e^{9s^2/2}}{m^2e^{4s^2/2}}=m\,e^{5s^2/2}.
\end{align}
Inserting them in Eq.~(\ref{eq:F}) gives
\begin{equation}
F=\frac{m\,e^{5s^2/2}}{m\,e^{s^2/2}}=e^{2s^2}.
\label{eq:result}
\end{equation}
So ``overestimates by $\exp(2s^2)$'' means ``by the factor $\exp(2s^2)$''. The relative excess is $e^{2s^2}-1$. The median has dropped out, so fine and coarse powders of equal $s$ have the same relative error.

\subsection*{Narrow and broad powders}

For $s\ll1$ the factor is $F\simeq1+2s^2$. This limit holds more widely. Let a distribution have mean $\mu$, variance $\sigma^2$ and third central moment $\kappa_3=\langle(d-\mu)^3\rangle$. Then $\langle d^2\rangle=\mu^2+\sigma^2$ and $\langle d^3\rangle=\mu^3+3\mu\sigma^2+\kappa_3$, so that
\begin{equation}
F=\frac{\mu^3+3\mu\sigma^2+\kappa_3}{\mu^3+\mu\sigma^2}
=1+\frac{2\mu\sigma^2+\kappa_3}{\mu^3+\mu\sigma^2}
\simeq1+\frac{2\sigma^2}{\mu^2},
\end{equation}
provided that $\sigma\ll\mu$ and $|\kappa_3|\ll\mu\sigma^2$. Under these conditions the relative spread fixes the leading error, whatever the shape of the distribution.

For broad powders the shape matters. Consider equal numbers of grains with diameters $me^{s}$ and $me^{-s}$, which also have a standard deviation of $\ln d$ equal to $s$. Here $\langle d^k\rangle=m^k\cosh ks$. Using $\cosh3s=\cosh s\cosh2s+\sinh s\sinh2s$,
\begin{equation}
F_{\rm two}=\frac{\cosh3s}{\cosh s\,\cosh2s}=1+\tanh s\,\tanh2s .
\end{equation}
This stays below 2 however large $s$ becomes, while $e^{2s^2}$ grows without limit. The bound has a simple cause: half of the grains have the larger diameter, so $\langle d\rangle$ is more than half of that diameter, while $d_{32}$ cannot exceed it. At $s=0.40$ the two-size powder has $F_{\rm two}=1.25$, against 1.38 for the lognormal one.

\subsection*{Where the mass sits}

Equation~(\ref{eq:square}) also shows what weighting does. Weighting the grains by $d^k$ moves the centre of the Gaussian from $z=0$ to $z=ks$ and leaves its width unchanged. The distribution by mass ($k=3$) is thus again lognormal with the same $s$, but its median is
\begin{equation}
d_{\rm mass}=m\,e^{3s^2}.
\end{equation}
The share of number ($k=0$), area ($k=2$) or mass ($k=3$) held by grains larger than a diameter $c$ is
\begin{equation}
1-\Phi\!\left(\frac{\ln(c/m)}{s}-ks\right),
\label{eq:share}
\end{equation}
where $\Phi$ is the cumulative standard normal distribution.

If a data sheet gives the mass median, putting that into the one-size formula errs the other way:
\begin{equation}
\frac{6/(\rho\,d_{\rm mass})}{S}=\frac{d_{32}}{d_{\rm mass}}
=e^{5s^2/2-3s^2}=e^{-s^2/2}.
\end{equation}
It is therefore necessary to know which diameter has been quoted. With $m$ and $s$ in hand, use $d_{32}=m\,e^{5s^2/2}$ directly.

\subsection*{Numbers for a coating run}

Take a pigment-like titania powder with the rough values $m=200$ nm, $s=0.40$ and $\rho=4.2$ g/cm$^3$. Then
\begin{align}
\langle d\rangle&=200\,e^{0.08}=216.7\ \text{nm},\\
d_{32}&=200\,e^{0.40}=298.4\ \text{nm}.
\end{align}
With $\rho$ in g/cm$^3$ and $d$ in nm, $6/(\rho d)$ must be multiplied by $10^3$ to come out in m$^2$/g:
\begin{align}
S&=\frac{6000}{4.2\times298.4}=4.79\ \text{m}^2/\text{g},\\
S_{\rm est}&=\frac{6000}{4.2\times216.7}=6.59\ \text{m}^2/\text{g}.
\end{align}
The ratio is $e^{0.32}=1.38$, an overestimate of 38\% relative to the true area. By Eq.~(\ref{eq:share}), grains above 400 nm make up 4\% of the number, 18\% of the area and 30\% of the mass. They raise the number mean by only about 5\%, since without them it would be about 205 nm, but they carry much of each gram. The mass median is 323 nm, and using it would give an area 8\% too low.

Now coat 100 g of this powder with alumina from trimethylaluminium and water. Assume a growth of 0.10 nm per cycle and a film density of 3.0 g/cm$^3$, both rough values. Each cycle deposits $3.0\times10^{-4}$ g of film per square metre. Alumina, Al$_2$O$_3$, has a molar mass of 101.96 g/mol and two aluminium atoms per formula unit, so the uptake is
\begin{equation}
\frac{2\times3.0\times10^{-4}}{101.96}
=5.88\times10^{-6}\ \text{mol/m}^2,
\end{equation}
or about 3.5 Al atoms per nm$^2$. The batch has an area of 479 m$^2$ and takes up 2.82 mmol of aluminium per cycle. The shortcut predicts 3.88 mmol. Each Al(CH$_3$)$_3$ unit carries one aluminium atom, so 2.82 mmol of such units is also the least dose of precursor per cycle, with none lost to the pump.

For the dose, the error leads to waste. It is less harmless when the film thickness is inferred from the mass gain. A conformal film of thickness $t$ on one sphere has the volume
\begin{equation}
\frac{\pi}{6}\left[(d+2t)^3-d^3\right]
=\pi\left(d^2t+2dt^2+\tfrac43t^3\right).
\end{equation}
After averaging over the grains and dividing by the thin-film value $\pi\langle d^2\rangle t$, the correction for curvature is
\begin{equation}
1+\frac{2t\langle d\rangle}{\langle d^2\rangle}
+\frac{4t^2}{3\langle d^2\rangle}.
\end{equation}
Ten cycles give $t=1.00$ nm, for which this factor is 1.008. The mass gain is 14.48 mg per gram of powder. Dividing it by area and film density gives
\begin{align}
\frac{14.48\times10^{-3}}{4.788\times3.0\times10^{6}}\ \text{m}
&=1.008\ \text{nm}\quad\text{(true area)},\\
\frac{14.48\times10^{-3}}{6.594\times3.0\times10^{6}}\ \text{m}
&=0.732\ \text{nm}\quad\text{(shortcut)}.
\end{align}
The shortcut makes a 1.00 nm film look 27\% too thin. Curvature accounts for less than 1\%.

\subsection*{How far to trust this for a real powder}

The first two questions concern the size distribution. Suppose that no grain is larger than 600 nm, with $m$ and $s$ still those of the uncut distribution. Each integral for $\langle d^k\rangle$ then stops at $x=\ln(600/200)/s$ and acquires a factor $\Phi(x-ks)$. Normalising by the number of grains left, one finds
\begin{equation}
F_{\rm cut}=e^{2s^2}\,
\frac{\Phi(x)\,\Phi(x-3s)}{\Phi(x-s)\,\Phi(x-2s)}=1.34 .
\end{equation}
The cut lowers the factor only slightly here, because 94\% of the mass lies below it.

The tail also limits what can be learned by measuring a few grains in a micrograph. For $n$ grains, the relative error of $d_{32}$ is, to leading order, the sample average of $d^3/\langle d^3\rangle-d^2/\langle d^2\rangle$. This quantity has zero mean. Its mean square, from Eq.~(\ref{eq:moments}), gives
\begin{equation}
\frac{\delta d_{32}}{d_{32}}\simeq
\sqrt{\frac{e^{9s^2}+e^{4s^2}-2e^{6s^2}}{n}} .
\end{equation}
For $n=500$ and $s=0.40$ this is a standard error of 4\%, well below the 38\% at issue. For broad powders the leading order fails at such $n$: at $s=0.8$ it gives 69\%, whereas simulated counts of 500 grains scatter by roughly 40\% and the median count gives a $d_{32}$ about 12\% too low.

The remaining questions concern the grains themselves, and they change the true area rather than $e^{2s^2}$. Real pigment grains are neither perfect spheres nor all separate. Three estimates, each with the distribution of grain sizes held fixed, show the scale:
\begin{itemize}
\item A cube has $(6/\pi)^{1/3}=1.24$ times the area of a sphere of equal volume. If all grains were cubes and $d$ were the equal-volume diameter, the shortcut would be only 11\% too high, since $1.377/1.241=1.11$. Two errors would partly cancel.
\item Sintered necks hide area. A neck of radius 0.3 times the grain radius removes a cap of half-angle $\theta$, with $\sin\theta=0.3$. The cap holds a fraction $(1-\cos\theta)/2$ of the sphere's area and $(1-\cos\theta)^2(2+\cos\theta)/4$ of its volume. Six such necks on every grain multiply the area per gram by 0.87, if touching grains are equal in size and the small fillets around the necks are ignored. If each neck is instead 0.3 times the smaller radius of an unequal pair, and every grain still has six necks with partners of random size, less area is lost and the factor is about 0.92. This depends on how the necks are shared out: with six on average but a number proportional to each grain's area, the factor is 0.86.
\item Open pores add area. Let cylindrical pores of width $w$ fill a fraction $\phi$ of each grain. Their wall area per pore volume is $4/w$, so the area per gram changes by the factor
\begin{equation}
\frac{1+(4\phi/w)(d_{32}/6)}{1-\phi},
\end{equation}
with the small loss at the pore mouths ignored. For $\phi=1\%$ and $w=2$ nm this is 2.0.
\end{itemize}

For this powder the last item is the largest. One per cent of fine porosity doubles the area, and the shortcut would then be too low instead of too high. The pore term grows with $d_{32}$, so it matters less for finer grains: for $m=60$ nm and the same $s$ the factor is 1.31, and the shortcut is still 5\% too high. Whether that area counts for the coating depends on whether the precursor can enter the pores. If it can, the extra area shrinks from cycle to cycle as the film narrows the pores: the factor is 2.0 in the first cycle, 1.9 in the second and 1.5 in the sixth. By geometry alone, a conformal film closes a 2 nm pore once it is 1 nm thick, which is after the ten cycles assumed here. The precursor is shut out some cycles earlier, when the opening becomes narrower than the molecule. For a lognormal powder, the factor $e^{2s^2}$ is thus the error due to averaging over sizes. It is the whole error when the grains are also dense, smooth, separate spheres.
